# Polarization Reversal from Symmetry Filtering and an Opposing Magnetic Barrier

## Definitions and conventions

A current crosses four regions in sequence: a ferromagnetic electrode, a nonmagnetic crystalline spacer of thickness $a$, a magnetic insulator of thickness $d$, and a nonmagnetic collector. The label $M$ denotes the electrode's majority spin and $m$ its minority spin. If $I_M$ and $I_m$ are the currents they deliver to the collector, the transmitted polarization is

$$P=\frac{I_M-I_m}{I_M+I_m}. \tag{1}$$

Transport is coherent, elastic and in linear response. The magnetizations are collinear, and the main derivation treats normal incidence, meaning zero transverse crystal momentum. The algebra uses atomic units, $\hbar=m_e=e=1$.

At normal incidence the states of a square-symmetric stack are classified by their behaviour under rotations and reflections in the plane. A $\Delta_1$ state is invariant under all of them. The two $\Delta_5$ states transform like $x$ and $y$. The electrode is taken to supply majority electrons in $\Delta_1$ and minority electrons in $\Delta_5$ only. The smaller majority $\Delta_5$ current is restored later. The collector accepts both symmetries.

## Why the symmetries give separate channels

Let $\chi_1$ be a $\Delta_1$ lateral function and $\chi_{5x}$ the $\Delta_5$ function odd under $x\to-x$. A stack potential $V(x,y,z)$ that respects the reflection can couple them only through

$$V_{15}(z)=\int \chi_1^*(x,y)\,V(x,y,z)\,\chi_{5x}(x,y)\,dx\,dy. \tag{2}$$

Under $x\to-x$ the first two factors are unchanged and the third changes sign. Hence $V_{15}=-V_{15}=0$. The same reflection forbids coupling between $\chi_{5x}$ and $\chi_{5y}$, and a quarter turn maps one onto the other, so the pair carries two equal currents.

Symmetry alone does not reduce a channel to one dimension, because many lateral functions share one symmetry. The further approximation is to keep one effective lateral mode per symmetry. For a separable potential $W(x,y)+V(z)$ with lateral energy $\varepsilon_s$, the remaining equation is

$$-\tfrac12 f''+[V(z)+\varepsilon_s-E]f=0. \tag{3}$$

The lowest lateral state has no node, whereas a $\Delta_5$ state must vanish on a line. Its lateral energy is therefore higher, and in this model it meets a higher barrier. In a real crystal the decay follows from the complex band structure, which the effective heights below stand in for. They are chosen separately in each layer. This goes beyond a single common $W$, which would give the same $\Delta_5$ offset everywhere, and it neglects the change of the lateral functions at the interfaces. The freedom matters: if the 1 eV spacer offset of the worked stack also applied in its magnet, the polarization would not reverse.

Let $U$ be the mean $\Delta_1$ barrier height in the magnet, $w$ the additional height for $\Delta_5$, and $\Delta$ the exchange splitting between the two spin barriers. The magnet is oriented so that electrode-majority spins see the higher barrier:

$$\phi_{b,M}=U+\frac{\Delta}{2},\qquad \phi_{b,m}=U+w-\frac{\Delta}{2}. \tag{4}$$

The spacer heights are $\phi_{a,M}$ for $\Delta_1$ and $\phi_{a,m}>\phi_{a,M}$ for $\Delta_5$. The spacer thus favours majority electrons, while the exchange field of the magnet favours minority electrons. For free-electron mass, every decay constant is $\kappa=\sqrt{2\phi}$.

## Transmission through two layers

Consider one channel, with wave number $k$ in the electrode and $q$ in the collector, and with decay constants $\kappa_a$ in the spacer and $\kappa_b$ in the magnet. For unit incident amplitude the wave function is

$$
f=\begin{cases}
e^{ikz}+re^{-ikz}, & z<0,\\
Ae^{-\kappa_a z}+Be^{\kappa_a z}, & 0<z<a,\\
Fe^{-\kappa_b(z-a)}+Ge^{\kappa_b(z-a)}, & a<z<a+d,\\
t\,e^{iq(z-a-d)}, & z>a+d.
\end{cases} \tag{5}
$$

Both $f$ and $f'$ are continuous. At the collector this requires

$$Fe^{-\kappa_bd}+Ge^{\kappa_bd}=t,\qquad
-\kappa_b\left(Fe^{-\kappa_bd}-Ge^{\kappa_bd}\right)=iqt. \tag{6}$$

Dividing the second equation by $\kappa_b$, then subtracting it from or adding it to the first, gives

$$F=\frac{\kappa_b-iq}{2\kappa_b}\,t\,e^{\kappa_bd},\qquad
\frac GF=r_Re^{-2\kappa_bd},\qquad
r_R=\frac{\kappa_b+iq}{\kappa_b-iq}. \tag{7}$$

At $z=a$, continuity reads

$$Ae^{-\kappa_aa}+Be^{\kappa_aa}=F+G,\qquad
\kappa_a\left(Ae^{-\kappa_aa}-Be^{\kappa_aa}\right)=\kappa_b(F-G). \tag{8}$$

With $\rho=(\kappa_a-\kappa_b)/(\kappa_a+\kappa_b)$, the half-sum and half-difference give

$$Ae^{-\kappa_aa}=\frac{\kappa_a+\kappa_b}{2\kappa_a}(F+\rho G),\qquad
Be^{\kappa_aa}=\frac{\kappa_a+\kappa_b}{2\kappa_a}(\rho F+G). \tag{9}$$

At the electrode, $1+r=A+B$ and $ik(1-r)=-\kappa_a(A-B)$. Multiplying the first by $ik$ and adding the second removes $r$:

$$2ik=-(\kappa_a-ik)A+(\kappa_a+ik)B
=-(\kappa_a-ik)(A-r_LB),\quad
r_L=\frac{\kappa_a+ik}{\kappa_a-ik}. \tag{10}$$

Substituting (9) and then (7) into (10) yields

$$2ik=-\frac{(\kappa_a-ik)(\kappa_a+\kappa_b)(\kappa_b-iq)}{4\kappa_a\kappa_b}\,
t\,e^{\kappa_aa+\kappa_bd}D, \tag{11}$$

$$D=1-r_L\rho e^{-2\kappa_aa}+\rho r_Re^{-2\kappa_bd}
-r_Lr_Re^{-2\kappa_aa-2\kappa_bd}. \tag{12}$$

The flux ratio is $T=(q/k)|t|^2$. Solving (11) for $t$ and squaring its modulus gives

$$T=\frac{C}{|D|^2}e^{-2\kappa_aa-2\kappa_bd}, \tag{13}$$

$$C=\frac{64kq\kappa_a^2\kappa_b^2}
{(k^2+\kappa_a^2)(\kappa_a+\kappa_b)^2(\kappa_b^2+q^2)}. \tag{14}$$

Equation (13) is exact for the flat one-dimensional barriers. The terms in $D-1$ describe repeated reflections. Since $|r_L|=|r_R|=1$, they are small when the exponentials in (12) are small, and then $D\simeq1$. If $\kappa_a=\kappa_b=\kappa$, (14) reduces to the single-barrier prefactor $16kq\kappa^2/[(k^2+\kappa^2)(\kappa^2+q^2)]$, as it should.

## The cancellation thickness

The majority current is proportional to $T_M$ and the minority current to $2T_m$, because $\Delta_5$ is doubly degenerate. Define

$$R=\frac{C_M}{2C_m},\qquad
\delta=\kappa_{a,m}-\kappa_{a,M},\qquad
\gamma=\kappa_{b,M}-\kappa_{b,m}. \tag{15}$$

For thick layers, the logarithm of the current ratio is

$$L=\ln\frac{T_M}{2T_m}=\ln R+2\delta a-2\gamma d. \tag{16}$$

The spacer term is positive because $\Delta_5$ decays faster there. The magnet term is negative when $\gamma>0$. From (1), with $I_M/I_m=e^L$,

$$P=\frac{e^L-1}{e^L+1}=\tanh\frac L2. \tag{17}$$

Thus $P=0$ when $L=0$. For $\gamma\ne0$, (16) gives

$$\boxed{d^*=\frac{\ln R+2\delta a}{2\gamma}},\qquad
P(d)=-\tanh[\gamma(d-d^*)]. \tag{18}$$

Both currents decrease with thickness. The polarization reverses because the majority current, although larger at small $d$, decreases faster inside the magnet.

A change from positive to negative requires

$$\gamma>0\qquad\text{and}\qquad \ln R+2\delta a>0. \tag{19}$$

The first condition has a simple form. Since $\kappa^2=2\phi$, (4) gives $\kappa_{b,M}^2-\kappa_{b,m}^2=2(\Delta-w)$. Factoring the difference of squares,

$$\gamma=\frac{2(\Delta-w)}{\kappa_{b,M}+\kappa_{b,m}},\qquad
d^*=\frac{(\ln R+2\delta a)(\kappa_{b,M}+\kappa_{b,m})}{4(\Delta-w)}. \tag{20}$$

For equal masses the exchange splitting must therefore exceed the symmetry offset inside the magnet. An opposing spin preference is not sufficient by itself, since symmetry filtering continues in the magnetic layer.

The other sign combinations complete the picture. Let $N=\ln R+2\delta a$.

- If $\gamma<0$ and $N>0$, the polarization stays positive and grows with $d$.
- If $\gamma>0$ and $N<0$, it is negative at every thickness where (16) applies.
- If both are negative, it changes from negative to positive.
- If $\gamma=0$, then $P=\tanh(N/2)$, independent of $d$.

As $w$ approaches $\Delta$ from below with $N$ positive, $d^*$ diverges as $1/(\Delta-w)$.

At fixed barrier heights $R$ does not depend on $a$, so

$$\frac{dd^*}{da}=\frac{\delta}{\gamma},\qquad
a_{\min}=-\frac{\ln R}{2\delta}\quad(\ln R<0). \tag{21}$$

A thicker spacer strengthens the initial majority preference and moves the reversal to a thicker magnet. Below $a_{\min}$ the interface factors and degeneracy already favour the minority current. Without a spacer, $C$ must be replaced by the single-barrier prefactor. The crossing is then $\ln R_0/(2\gamma)$, where $R_0$ is the corresponding ratio, and a positive-to-negative change needs $R_0>1$ as well as $\gamma>0$.

## A worked stack

Take $a=0.80$ nm, $U=1.00$ eV, $\Delta=0.50$ eV and $w=0.10$ eV. The spacer heights are 1.00 eV for $\Delta_1$ and 2.00 eV for $\Delta_5$. The electrode kinetic energies are 4.00 eV (majority) and 1.00 eV (minority), and the collector values are 5.00 eV and 2.00 eV.

Equation (4) gives magnet heights of $1.00+0.25=1.25$ eV and $1.00+0.10-0.25=0.85$ eV. A free electron under a 1 eV barrier has $\kappa=5.1232$ nm$^{-1}$, and $\kappa$ scales as the square root of the height. Hence

$$\delta=5.1232(\sqrt2-1)=2.122\ \text{nm}^{-1}, \tag{22}$$

$$\gamma=5.1232(\sqrt{1.25}-\sqrt{0.85})=1.0045\ \text{nm}^{-1}. \tag{23}$$

The prefactor (14) is unchanged if all squared wave numbers are replaced by the corresponding energies, because numerator and denominator have the same dimension. Therefore

$$C_M=\frac{64\sqrt{4\cdot5}\,(1)(1.25)}
{(4+1)(1+\sqrt{1.25})^2(1.25+5)}=2.552, \tag{24}$$

$$C_m=\frac{64\sqrt{1\cdot2}\,(2)(0.85)}
{(1+2)(\sqrt2+\sqrt{0.85})^2(0.85+2)}=3.297. \tag{25}$$

It follows that $R=2.552/(2\times3.297)=0.387$ and $\ln R=-0.949$. The spacer contributes $2\delta a=3.395$, so

$$d^*=\frac{-0.949+3.395}{2(1.0045)}=1.217\ \text{nm}=12.17\ \text{angstrom}. \tag{26}$$

The crossing of the full transmission, including $D$, is also 1.2174 nm. This agreement is expected. The largest correction in (12) is of order $|\rho|e^{-2\kappa_aa}$ for the majority channel, about $0.0557\times2.75\times10^{-4}=1.5\times10^{-5}$.

At 0.5 nm below the crossing the full transmission gives $P=+0.464$, and at 0.5 nm above it gives $P=-0.464$. The scale of the reversal is $1/\gamma$, about 1 nm. Raising the spacer thickness from 0.8 to 1.0 nm moves the full crossing by 2.112 nm per nanometre of spacer, in agreement with $\delta/\gamma$.

The conditions can be tested against the full transmission for $d$ between 0.5 and 6 nm. With $w=0.6$ eV, larger than $\Delta$, $P$ stays positive. It also stays positive for $w=0.1$ eV if the magnet is reversed, because exchange and symmetry then favour the same spin. With the original orientation and a spacer of only 0.1 nm, $P$ stays negative, and it does so for $d$ below 0.5 nm as well. That extension matters, because on 0.5 to 6 nm alone $P$ is negative for spacers up to about 0.46 nm, whose crossings lie at smaller $d$. The thick-layer estimate $a_{\min}=0.22$ nm is somewhat low: with the full transmission the reversal first appears at a spacer of about 0.27 nm. The cause is the magnet rather than the spacer. Near the threshold $d^*$ approaches zero, reflections across the magnet are no longer suppressed, and $C$ goes over to the single-barrier prefactor of the spacer, which gives 0.27 nm. A crossing at $d=0.26$ nm or beyond needs a spacer of at least 0.35 nm.

## Sensitivity to the neglected effects

Each change below is made alone, with the other parameters held at their values above.

**Symmetry offset.** The crossing is 0.96 nm for $w=0$, 1.64 nm for 0.20 eV, 2.50 nm for 0.30 eV and 10.2 nm for 0.45 eV. The product $d^*(\Delta-w)$ varies only from 0.48 to 0.51 nm eV over this set, so the denominator in (20) accounts for most of the growth.

**Additional channels and angles.** Restoring the majority $\Delta_5$ current, with an electrode kinetic energy of 1.00 eV (values from 0.3 to 4 eV change the result by less than 0.01 nm), moves the crossing to 1.244 nm, since more majority current must be cancelled. For oblique incidence with free in-plane mass, the transverse energy $\varepsilon$ raises each barrier and reduces each longitudinal kinetic energy. Summing over these states gives a crossing at 1.251 nm. This estimate retains the normal-incidence symmetry labels, which are not strictly conserved at finite transverse momentum.

**Magnetic misalignment.** Let the magnet's axis be tilted by $\theta$ from the antiparallel alignment assumed in (4). A majority electron then has probability $\sin^2(\theta/2)$ of entering the low-barrier spin state of the magnet. For $\theta=10^\circ$ this is only 0.0076, but at the crossing the low $\Delta_1$ barrier of 0.75 eV has an exponential advantage of about 23 over the high one. The crossing of the polarization along the magnet's axis consequently falls to 1.151 nm. This is no longer a full cancellation. In coherent transport the two spin amplitudes interfere, and a polarization of about 0.33 transverse to the magnet's axis remains at that thickness. Along the electrode's axis the crossing is 1.208 nm.

**Mass and barrier height.** For a layer mass $\mu$, $\kappa=\sqrt{2\mu\phi}$, and continuity of $f'/\mu$ replaces $\kappa$ by $\kappa/\mu$ in $C$. With $\mu=0.5$ in both layers, $\delta/\gamma$ is unchanged and only the interface term $\ln R/(2\gamma)$ moves, giving $d^*=1.31$ nm. With $\mu=0.5$ in the spacer alone, the filter weakens relative to the magnet and $d^*=0.93$ nm. Raising the electron energy by 0.1 eV, which lowers every barrier by that amount and raises every kinetic energy, gives 1.194 nm.

**Temperature.** Thermal spreading of the electron energy at 4.2 K shifts the crossing by about $10^{-6}$ nm. Loss of magnetic order matters far more on warming. In mean-field theory for spin $S=7/2$, the reduced magnetization $\eta$ satisfies

$$\eta=\frac{\sum_{j=-S}^{S}j\,e^{xj}}{S\sum_{j=-S}^{S}e^{xj}},\qquad
x=\frac{3T_C\eta}{(S+1)T}. \tag{27}$$

For small $x$ the right-hand side is $x(S+1)/3=\eta T_C/T$, so order begins at $T_C$. With $T_C=69$ K, $\eta$ is 1.000 at 4.2 K and 0.818 at 40 K. Taking $\Delta$ proportional to $\eta$ moves the crossing to 1.56 nm at 40 K. In this model a magnet 1.4 nm thick therefore transmits negative polarization at 4.2 K and positive polarization at 40 K. The value of $T_C$ used here is that of the bulk. A film of a few atomic layers has fewer magnetic neighbours and generally orders less strongly at 40 K, which moves the warm crossing to a still thicker magnet, or removes it if the exchange splitting falls to $w$ or below.

## Relation to a real junction

The parameters are chosen with an Fe/MgO/EuO stack at low temperature in mind, but are not fitted to one. The crossing is sensitive to the spacer values: lowering both spacer heights by 0.6 eV moves it to 1.54 nm, and a spacer mass of 0.4 moves it to 0.87 nm. Iron has a majority $\Delta_1$ band at the Fermi energy along the normal and no minority one. It also has $\Delta_2$ and $\Delta_{2'}$ states there, which the model omits. EuO is a ferromagnetic insulator with a Curie temperature near 69 K and a conduction-band splitting of roughly half an electronvolt. The offset $w=0.1$ eV is a model choice, not an established property of EuO. The lowest conduction states of EuO are Eu 5d states near the X point, so the band edge alone does not fix the $\Delta_1$ and $\Delta_5$ barrier heights. The assumption most exposed in such a device is conserved symmetry: the lattice constants of MgO and EuO differ by roughly 20 percent, and a disordered or mismatched interface can convert $\Delta_5$ into $\Delta_1$. Removing $w$ altogether, as a rough proxy for conversion at the spacer–magnet interface, moves the crossing from 1.22 to 0.96 nm. This is not a bound, since conversion also changes the interface factors. A quantitative prediction needs the complex bands and interface scattering of the actual stack.

Thickness also comes in atomic layers. A EuO layer is roughly 0.26 nm thick, so one layer changes $P$ by about $\gamma\times0.26\ \text{nm}\simeq0.26$ near the crossing, and exact cancellation need not be available. At the crossing each channel's current is small: the majority transmission is $6.2\times10^{-10}$. Summing over transverse states at $d=1.217$ nm (at 1.251 nm, where the summed currents cancel, the value is about 45 percent higher) gives a resistance-area product of about $9\times10^7\ \Omega\,\mu\text{m}^2$, or roughly 0.9 M$\Omega$ for a junction of 100 $\mu\text{m}^2$. This value depends exponentially on the assumed heights and masses: with $\mu=0.5$ in both layers it falls to about $2\times10^5\ \Omega\,\mu\text{m}^2$ at the corresponding crossing if the in-plane mass stays free, and to about $3\times10^5\ \Omega\,\mu\text{m}^2$ if that mass is halved too. All these values are far above the 1 to 10 $\Omega\,\mu\text{m}^2$ typical of memory cells, so a stack with these parameters would not serve as one. The numerical output lists the remaining intermediate values.

## Computed values

```
spacer thickness: 0.80 nm
exchange splitting: 0.50 eV
magnet symmetry offset: 0.10 eV
mean magnet height for Delta1: 1.00 eV
majority Delta1 lead kinetic energy: 4.00 eV
majority Delta1 spacer height: 1.00 eV
majority Delta1 magnet height: 1.25 eV
majority Delta1 collector kinetic energy: 5.00 eV
majority Delta1 spacer decay: 5.1232 nm^-1
majority Delta1 magnet decay: 5.7279 nm^-1
majority Delta1 prefactor per state: 2.5520
minority Delta5 lead kinetic energy: 1.00 eV
minority Delta5 spacer height: 2.00 eV
minority Delta5 magnet height: 0.85 eV
minority Delta5 collector kinetic energy: 2.00 eV
minority Delta5 spacer decay: 7.2453 nm^-1
minority Delta5 magnet decay: 4.7233 nm^-1
minority Delta5 prefactor per state: 3.2974
delta: 2.1221 nm^-1
gamma: 1.0045 nm^-1
R including degeneracy: 0.3870
log R: -0.9494
spacer term 2*delta*a: 3.3953
crossing from formula: 1.2174 nm
crossing from full transmission: 1.2174 nm
crossing from formula: 12.174 angstrom
slope of crossing with spacer: 2.1124
minimum spacer from formula: 0.2237 nm
polarization at d = 0.7174 nm: +0.4638
polarization at d = 1.2174 nm: +0.0000
polarization at d = 1.7174 nm: -0.4639
majority transmission at crossing: 6.165e-10
resistance-area estimate: 8.95e+07 ohm um^2
crossing with majority Delta5: 1.2441 nm
crossing with oblique incidence: 1.2514 nm
thermal shift at 4.2 K: -9.73e-07 nm
mean-field order at 4.2 K: 1.0000
mean-field order at 40 K: 0.8184
crossing at 40 K: 1.5612 nm
crossing, energy raised 0.1 eV: 1.1940 nm
crossing, both barrier masses 0.5 m_e: 1.3084 nm
crossing, spacer mass 0.5 m_e: 0.9307 nm
crossing, 10 degree misalignment: 1.1509 nm
crossing for offset 0.00 eV: 0.9631 nm
crossing for offset 0.20 eV: 1.6434 nm
crossing for offset 0.30 eV: 2.4975 nm
crossing for offset 0.45 eV: 10.1975 nm
Curie temperature input: 69 K
```
